Dear Marta,

Your question concerns one longitudinal mode of a 405 nm InGaN laser: how far does its wavelength move when the whole chip is warmed by 0.5 K? I first write out an attempt that is WRONG, in its reasoning and in its answer, and then repair it.

The conventions are these. λ is the vacuum wavelength, L the cavity length, m the whole number of half-waves in the cavity, and n(λ,T) the effective index of the guided mode. ∂n/∂λ is taken at fixed temperature and ∂n/∂T at fixed wavelength, both at your fixed drive current. α = (1/L) dL/dT is the thermal expansion coefficient along the cavity. The temperature is uniform, the facets add no phase that varies with λ or T, and no light returns from outside.

The group index is

n_g = n − λ ∂n/∂λ.

I write g for the rate dλ_g/dT at which the gain peak λ_g moves, and μ for the rate dλ_m/dT at which the mode of fixed order m moves.

The numbers describe a model laser. Its wavelength at the starting temperature T₀ is λ₀ = 405 nm and its length there is L₀ = 607.5 µm. The following parameters are assumed:

n = 2.5 at λ₀ and T₀
∂n/∂λ = −2.0 per µm
∂n/∂T = 10⁻⁴ per K
α = 5.0 × 10⁻⁶ per K
g = 0.05 nm/K

In the model the three slopes ∂n/∂λ, ∂n/∂T and g are constants, and L = L₀[1 + α(T − T₀)]. The strong dispersion raises the group index to n_g = 3.31, against n = 2.5. At T₀ the mode of order m = 2nL/λ = 7500 sits at the gain peak.

THE WRONG ATTEMPT

Line 1. The modes obey the phase condition 2nL = mλ.

Line 2. The gain peak moves to longer wavelength at the rate g = 0.05 nm/K.

Line 3. The laser emits at the gain peak, so the mode of order m moves at the rate g.

Line 4. Warming by δT = 0.5 K therefore moves this mode by gδT = 0.0250 nm.

This answer is wrong.

THE SYMPTOM

Put the claimed wavelength back into line 1. For this purpose define, at any wavelength and temperature, the quantity

M(λ,T) = 2 n(λ,T) L(T)/λ.   (1)

The phase condition says that a mode is a wavelength at which M is a whole number. As one mode is followed in temperature, its M must keep the value m, because a whole number cannot change continuously.

At the start M = 7500. At the wavelength λ₀ + gδT and the temperature T₀ + δT, equation (1) gives a value that is lower by 0.444. The claimed wavelength thus misses the phase condition by this fraction of an order, and no mode exists there.

THE FAULTY LINE

It is line 3. The gain peak is a property of the active material, and g is the rate of its maximum. The wavelength of a mode is fixed by the optical length of the cavity, and g does not occur in the phase condition. Gain selects which mode lases; the phase condition says where that mode lies. Line 3 takes the rate of the selector for the rate of the thing selected.

THE MENDED DERIVATION

Start from (1) and let both λ and T change. At fixed temperature,

∂M/∂λ = 2L (λ ∂n/∂λ − n)/λ² = −2 n_g L/λ².

At fixed wavelength the product rule, with dL/dT = αL, gives

∂M/∂T = (2L/λ)(∂n/∂T + nα).

To first order in the changes, therefore,

dM = −(2 n_g L/λ²) dλ + (2L/λ)(∂n/∂T + nα) dT.   (2)

Three results follow from this line.

First, the mode spacing. Hold the temperature fixed, dT = 0, and go to the neighbour of order m − 1, so that dM = −1. Equation (2) then gives a step to longer wavelength of

Δλ = λ²/(2 n_g L).   (3)

For the model laser Δλ = 0.0408 nm.

Second, the drift of one mode. Hold the order fixed, dM = 0. Equation (2) then gives

μ = (λ/n_g)(∂n/∂T + nα).   (4)

For the model laser μ = 0.0138 nm/K. This is the rate that line 3 should have used, and the mode moves by

μδT = 0.00688 nm.

Third, the mode hop. Here a selection rule is needed. I take the losses of all modes as equal, the gain curve as symmetric about its peak and falling on both sides, and the laser as having no memory of its earlier mode. The mode nearest to the gain peak then has the largest net gain, and I let that mode lase.

The distance from mode m to the gain peak, λ_g − λ_m, is zero at T₀ and grows at the rate g − μ, which is positive here. When it reaches Δλ/2, the peak is midway between the modes m and m − 1, and emission passes to mode m − 1. The peak now lies Δλ/2 on the short-wavelength side of the new lasing mode. It has to gain a full Δλ on that mode before the next hop. With g, μ and Δλ treated as constant over this interval, hops are separated by

ΔT_hop = Δλ/(g − μ).   (5)

For the model laser ΔT_hop = 1.13 K. The first hop comes after half of this, 0.563 K, because a mode started at the peak. Your step of 0.5 K is smaller, so the mode you started with is still the one that lases at the end of the step.

Equation (5) also explains the size of the symptom. Follow the gain peak instead of a mode, by putting dλ = g dT into (2). With (3) and (4) the result is

dM/dT = −g/Δλ + μ/Δλ = −(g − μ)/Δλ = −1/ΔT_hop.

Along the gain peak, M falls by one order per hop interval. After δT the deficit is δT/ΔT_hop = 0.444, which is the fraction of an order found above. Line 3 would make g − μ zero and leave (5) without a finite value: the laser would never hop.

WHERE THE RATE g DOES BELONG

Between two successive hops the lasing wavelength rises smoothly by μΔT_hop = 0.0155 nm. At the hop it jumps by Δλ = 0.0408 nm. The sum is

μΔT_hop + Δλ = gΔT_hop,

by (5). The wavelength of the laser is a staircase: each tread has the slope μ, and the staircase as a whole has the mean slope g. The mean slope belongs to a succession of modes, each one order lower than the last.

A coarse temperature scan hides this. The lasing mode is never farther than Δλ/2 from the gain peak. If the scan starts with a mode at the peak and covers 20 K, the slope between its end points therefore differs from g by at most Δλ/(2 × 20 K) = 0.00102 nm/K. Such a scan returns a slope close to g, although no mode moved at that rate.

To measure μ, take all readings between two successive hops. In the model this means a temperature window shorter than 1.13 K, placed so that no jump falls inside it.

THE SIZE OF THE ERROR

For your step of 0.5 K the two answers are:

wrong, gδT: 0.0250 nm
right, μδT: 0.00688 nm

The wrong answer is too large by 0.0181 nm, or by the factor

g/μ = n_g g/[λ(∂n/∂T + nα)] = 3.63.   (6)

Equation (6) shows what the dispersion does. With the other parameters held fixed, the factor is proportional to n_g. Had ∂n/∂λ been zero, n_g would equal n and the factor would be 2.74. The strong dispersion of the model slows the mode, leaves the assumed gain drift as it is, and so makes the mistake larger.

The same factor enters in reverse when you choose a temperature step to reach a target. Suppose you want to move the mode by 0.005 nm. The wrong rate asks for 0.100 K. The right rate asks for 0.363 K, which still lies before the first hop. With the smaller step the mode would cover the fraction μ/g = 0.275 of the intended distance.

The error also spreads to material parameters. If you solved (4) for ∂n/∂T and inserted g in place of μ, you would obtain

n_g g/λ − nα = 3.96 × 10⁻⁴ per K,

whereas the model was built with 10⁻⁴ per K. The inferred coefficient would be too large by the factor 3.96. This differs from g/μ because the expansion term nα is subtracted unchanged.

So, for one mode, use (4); for the position of the gain peak, use g; and for the distance between hops, use their difference, as in (5).

With best wishes,
Henrik